# McCumber reciprocity: four lines that show it

The absorption cross section of a laser ion fixes its stimulated-emission cross section at the same frequency, provided each of the two manifolds is in internal thermal equilibrium at temperature $T$:

$$\sigma_e(\nu)=\sigma_a(\nu)\,\frac{Z_l}{Z_u}\,\exp\!\left(\frac{E_{ZL}-h\nu}{kT}\right)$$

This page derives the relation for two levels per manifold, puts in numbers, and then extends the derivation to any number of levels.

## Conventions

- $\sigma_a$ is the absorption cross section per ion in the lower manifold. $\sigma_e$ is the stimulated-emission cross section per ion in the upper manifold.
- $E_{ZL}$ is the zero-line energy, from the lowest level of the lower manifold to the lowest level of the upper one.
- Level energies $\epsilon_i$ (lower) and $\eta_j$ (upper) are counted from the bottom of their own manifold, and so are the partition functions $Z_l=\sum_i e^{-\epsilon_i/kT}$ and $Z_u=\sum_j e^{-\eta_j/kT}$.
- Levels are nondegenerate; a degenerate level is entered once per state.
- $E=h\nu$ is the photon energy, and wavelengths are vacuum wavelengths.

## The model

The setting is a Yb:YAG laser crystal at 300 K with its zero line at 969 nm. The model keeps two levels in each manifold:

- lower manifold: $\epsilon_0=0$ and $\epsilon_1=\Delta_l$, with an assumed splitting $\Delta_l$ = 70 meV
- upper manifold: $\eta_0=0$ and $\eta_1=\Delta_u$, with an assumed splitting $\Delta_u$ = 40 meV

A single nondegenerate level has $Z=1$, so two levels per manifold is the smallest choice in which both partition functions matter. Results that depend on the splittings belong to the model.

With $A=e^{-\Delta_l/kT}$ and $B=e^{-\Delta_u/kT}$, the partition functions are $Z_l=1+A$ and $Z_u=1+B$. The populations within the manifolds are

$$p_0=\frac{1}{1+A},\quad p_1=\frac{A}{1+A},\qquad q_0=\frac{1}{1+B},\quad q_1=\frac{B}{1+B}.$$

Here $p_i$ is the fraction of lower-manifold ions in level $i$, and $q_j$ the fraction of upper-manifold ions in level $j$.

The line between levels $i$ and $j$ lies at $E_{ij}=E_{ZL}+\eta_j-\epsilon_i$. By Fermi's golden rule, light drives a pair of states upward and downward with the same strength, because both rates contain the same squared matrix element. Call this strength $s_{ij}$, an area times an energy. For sharp lines,

$$\sigma_a(E)=\sum_{i,j}p_i\,s_{ij}\,\delta(E-E_{ij}),\qquad \sigma_e(E)=\sum_{i,j}q_j\,s_{ij}\,\delta(E-E_{ij}).$$

The strength cancels in the ratio of emission to absorption on each line, which leaves $R_{ij}=q_j/p_i$:

$$R_{00}=\frac{1+A}{1+B},\quad R_{01}=B\,R_{00},\quad R_{10}=\frac{R_{00}}{A},\quad R_{11}=\frac{B}{A}\,R_{00}.$$

## Numbers, and the comparison

At 300 K, $kT$ = 25.9 meV, $Z_l$ = 1.07 and $Z_u$ = 1.21. The column "populations" is $q_j/p_i$. The column "McCumber" is the general formula evaluated at the photon energy of the line.

| Lower $i$ | Upper $j$ | Wavelength (nm) | Populations | McCumber |
|---|---|---|---|---|
| 0 | 1 | 939.6 | 0.187 | 0.187 |
| 0 | 0 | 969 | 0.880 | 0.880 |
| 1 | 1 | 992.3 | 2.81 | 2.81 |
| 1 | 0 | 1025 | 13.2 | 13.2 |

The columns agree because the exponential $e^{(E_{ZL}-E)/kT}$ takes the values $B$, $1$, $B/A$ and $1/A$ on the four lines, from top to bottom. These are the factors found from the populations.

On the zero line the exponential is 1, but the cross sections still differ by $Z_l/Z_u$. The formula's ratio equals 1 at

$$E_\times=E_{ZL}+kT\ln\frac{Z_l}{Z_u},$$

which in this model lies 3.32 meV below the zero line.

## Any number of levels

For general manifolds the populations are $p_i=e^{-\epsilon_i/kT}/Z_l$ and $q_j=e^{-\eta_j/kT}/Z_u$. Therefore

$$\frac{q_j}{p_i}=\frac{Z_l}{Z_u}\,e^{(\epsilon_i-\eta_j)/kT}=\frac{Z_l}{Z_u}\,e^{(E_{ZL}-E_{ij})/kT}.$$

The last form contains the level indices through the line energy alone. Under the delta function $E_{ij}$ may be replaced by $E$, so the factor is common to all terms at a given $E$ and comes out of the sum. What remains is $\sigma_a(E)$, and the opening relation follows. Lines that coincide in energy share the same factor, so overlap does no harm.

## Check against thermal radiation

Let the two manifolds also be in equilibrium with each other and with radiation at $T$. The total populations then obey

$$\frac{N_l}{N_u}=\frac{Z_l}{Z_u}\,e^{E_{ZL}/kT},$$

and each radiation mode holds $n=1/(e^{E/kT}-1)$ photons on average. Detailed balance equates absorption with stimulated plus spontaneous emission:

$$N_l\,\sigma_a\,n=N_u\,\sigma_e\,(n+1).$$

Since $n/(n+1)=e^{-E/kT}$, this returns the same relation. The cross sections depend on the populations within each manifold and not on $N_u/N_l$. The relation therefore carries over to a pumped crystal whose manifolds each keep their internal equilibrium.

## What it means for pumping

The gain coefficient is $N_u\sigma_e-N_l\sigma_a$. It vanishes when the excited fraction $N_u/(N_u+N_l)$ equals

$$\beta_t=\frac{1}{1+\sigma_e/\sigma_a}.$$

Because $\sigma_e/\sigma_a$ falls with photon energy, $\beta_t$ rises with it. In the model, transparency needs an excited fraction of 0.0705 at 1025 nm and 0.532 on the zero line.

## Lines with a width

Let $i$ and $j$ now number the energy eigenstates of ion plus host crystal, with the ion in its lower or upper manifold. The derivation is unchanged if $Z_l$, $Z_u$ and $E_{ZL}$ are taken from these longer lists. A dense set of sharp lines then forms a smooth spectrum that obeys the relation at each photon energy.

This constrains the line shapes. Take an isolated absorption line that is Gaussian with standard deviation $w$, and let $x$ be the photon energy measured from its centre. Multiplying by the exponential gives

$$e^{-x^2/2w^2}\,e^{-x/kT}=e^{w^2/2(kT)^2}\exp\!\left[-\frac{(x+w^2/kT)^2}{2w^2}\right].$$

The emission line is a Gaussian of the same width, with its centre lower by $w^2/kT$. For an assumed $w$ = 2 meV the shift is 0.155 meV.

Giving both lines the same centre and shape would make $\sigma_e/\sigma_a$ constant across the line, in conflict with the relation. If the ratio is matched at the centre, it is too large by a factor $e^{w/kT}$ = 1.08 at $x=w$.